# A convergent continued fraction for the inertial planar rotor's susceptibility: a program that tests the result

```python
"""Inertial planar rotor: susceptibility from a continued fraction.

Result under test, with X = chi(omega)/chi(0) = X' - i X'':
    X = K/(z+K),  K = gamma/(z+1 + 2 gamma/(z+2 + 3 gamma/(z+3 + ...)))
equals 1 - i omega * (one-sided Fourier transform of C), where
    C(t) = exp(-gamma*(x - 1 + exp(-x))),  x = beta*t.
One partial numerator gives Rocard: 1/(1 + i omega tau_D - omega^2 I/kT).

Symbols: I inertia, zeta friction, beta = zeta/I, v^2 = kT/I,
gamma = v^2/beta^2, tau_D = zeta/kT, z = i omega/beta, w = omega/beta.
Time inside the functions is in units of 1/beta.
"""
import math
import numpy as np
import sympy as sp
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded, expm
from scipy.optimize import minimize_scalar


def fraction(w, gamma, levels):
    """Backward evaluation; returns X and the transform of C."""
    z = 1j * np.asarray(w, dtype=float)
    tail = np.zeros_like(z)
    for n in range(levels, 0, -1):
        tail = n * gamma / (z + n + tail)
    return tail / (z + tail), 1 / (z + tail)


def error_bound(w, gamma, levels):
    """Rigorous bound on the truncation error of X."""
    transform_n = np.abs(fraction(w, gamma, levels)[1])
    log_factor = (0.5 * (levels + 2) * math.log(gamma)
                  - 0.5 * math.lgamma(levels + 1))
    return (np.abs(w) * math.exp(log_factor) * (1 + 1 / gamma)
            * np.sqrt(transform_n / levels))


def exponent(x, gamma, memory=0.0):
    """-ln C; memory is the decay time of an exponential friction kernel."""
    if memory == 0:
        return gamma * (x + np.expm1(-x))
    p = np.roots([1, 1 / memory, 1 / memory]).astype(complex)
    total = 0
    for j in (0, 1):
        weight = gamma * (p[j] + 1 / memory) / (p[j] - p[1 - j])
        total = total + weight * (np.exp(p[j] * x) - 1 - p[j] * x) / p[j]**2
    return np.real(total)


def time_nodes(gamma):
    """Composite Gauss-Legendre nodes covering the decay of C."""
    panels = int(np.ceil((1 + 42 / gamma) / 0.25))
    g, wt = np.polynomial.legendre.leggauss(16)
    x = (0.25 * (np.arange(panels)[:, None] + 0.5 * (g + 1))).ravel()
    return x, np.tile(0.125 * wt, panels)


def transformed(w_values, gamma, memory=0.0):
    """X from direct quadrature of the correlation function."""
    x, wt = time_nodes(gamma)
    weighted = wt * np.exp(-exponent(x, gamma, memory))
    return np.array([1 - 1j * w * np.dot(weighted, np.exp(-1j * w * x))
                     for w in np.atleast_1d(w_values)])


def driven_grid(w, gamma):
    """X from the driven Fokker-Planck equation on a velocity grid."""
    u = np.linspace(-10, 10, 4001)
    h = u[1] - u[0]
    root = np.exp(-u**2 / 4) / (2 * np.pi)**0.25
    band = np.zeros((3, u.size), dtype=complex)
    band[0, 1:] = band[2, :-1] = -1 / h**2
    band[1] = 1j * w - 1j * np.sqrt(gamma) * u + 2 / h**2 - 0.5 + u**2 / 4
    g = solve_banded((1, 1), band, -1j * np.sqrt(gamma) * u * root)
    return h * np.sum(root * g)


def rocard(w, gamma):
    return 1 / (1 + 1j * w / gamma - w**2 / gamma)


def product_form(w, gamma):
    return 1 / ((1 + 1j * w / gamma) * (1 + 1j * w))


def debye(w, gamma):
    return 1 / (1 + 1j * w / gamma)


# Example inputs (rough values for small polar molecules in solution)
# dipole_D is an effective moment that includes the solvent's polarization;
# the absorption is that of rotors confined to a plane containing the field
inertia_uA2, temperature, tau_D = 60.0, 300.0, 2.0e-12
dipole_D, molar, index = 1.5, 0.1, 1.5
memory_time, field = 0.1e-12, 1.0e6
inertia = inertia_uA2 * const.atomic_mass * 1e-20
kT = const.k * temperature
v = np.sqrt(kT / inertia)
zeta = kT * tau_D
beta = zeta / inertia
gam = (v / beta)**2
dipole = dipole_D * 1e-21 / const.c
density = molar * 1000 * const.N_A
chi0 = density * dipole**2 / (2 * const.epsilon_0 * kT)

# Rocard from projecting the generator on the two lowest functions
u, s = sp.symbols('u s')
I_, Z_, T_ = sp.symbols('I zeta kT', positive=True)
b_, v_ = Z_ / I_, sp.sqrt(T_ / I_)
basis = [sp.Integer(1), u]
weight = sp.exp(-u**2 / 2) / sp.sqrt(2 * sp.pi)
G = sp.zeros(2, 2)
for n, f in enumerate(basis):
    image = sp.I*v_*u*f - b_*u*sp.diff(f, u) + b_*sp.diff(f, u, 2)
    for m, q in enumerate(basis):
        G[n, m] = sp.integrate(sp.expand(q * image) * weight,
                               (u, -sp.oo, sp.oo))
low = 1 - s * (s * sp.eye(2) - G).inv()[0, 0]
assert sp.simplify(low - 1 / (1 + s * Z_ / T_ + s**2 * I_ / T_)) == 0

# Correlation function against direct Langevin trajectories
rng = np.random.default_rng(7)
count, dx, steps = 40000, 0.02, 100
vel, angle = rng.standard_normal(count), np.zeros(count)
keep = np.exp(-dx)
for _ in range(steps):
    new = keep * vel + np.sqrt(1 - keep**2) * rng.standard_normal(count)
    angle += 0.5 * dx * (vel + new)
    vel = new
sim_C = np.mean(np.cos(angle))
exact_C = np.exp(-exponent(dx * steps, 1.0))
assert abs(sim_C - exact_C) < 0.015  # about five standard errors

# Linear response and hierarchy against the velocity grid
grid_diff = max(abs(driven_grid(w, g) - fraction(w, g, 80)[0])
                for g in (gam, 1.0) for w in (0.05, 0.3, 1.0, 3.0))
assert grid_diff < 2e-5  # second-order finite differences, step 0.005

# Fraction against transform, truncation bound, levels needed
w_grid = np.logspace(-3, 1, 31)
table, example_errors, worst = [], [], 0.0
for g in (gam, 1.0, 10.0):
    reference = transformed(w_grid, g)
    needed = guaranteed = None
    for N in range(1, 121):
        err = np.abs(fraction(w_grid, g, N)[0] - reference)
        bound = error_bound(w_grid, g, N)
        assert np.all(err <= bound + 1e-11)  # quadrature rounding
        if g == gam and N <= 5:
            example_errors.append(err.max())
        if needed is None and err.max() < 1e-10:
            needed = N
        if guaranteed is None and bound.max() < 1e-10:
            guaranteed = N
    assert needed is not None and guaranteed is not None
    assert needed <= guaranteed
    assert err.max() < 1e-11
    worst = max(worst, err.max())
    table.append((g, needed, guaranteed))

# Exact error identity at one point
g, w, N = 1.0, 0.7, 3
M = np.diag(1j * w + np.arange(N + 1)).astype(complex)
for n in range(1, N + 1):
    M[n, n - 1], M[n - 1, n] = -np.sqrt(g * n), np.sqrt(g * n)
c_trunc = np.linalg.solve(M, np.eye(N + 1)[0])
x, wt = time_nodes(g)
kernel = wt * np.exp(-exponent(x, g) - 1j * w * x)
amp = (np.sqrt(g) * (1 - np.exp(-x)))**(N + 1)
c_next = np.sum(kernel * amp) / math.sqrt(math.factorial(N + 1))
predicted = (-1)**(N + 1) * np.sqrt(g * (N + 1)) * c_next * c_trunc[N]
assert abs(np.sum(kernel) - c_trunc[0] - predicted) < 1e-12
assert abs(predicted) > 1e-6

# Small-gamma errors of the two Rocard forms
w_fine = np.logspace(-5, 2, 4001)
quad_err, prod_err = [], []
for g in (0.001, 0.002):
    full = fraction(w_fine, g, 40)[0]
    quad_err.append(np.max(np.abs(rocard(w_fine, g) - full)))
    prod_err.append(np.max(np.abs(product_form(w_fine, g) - full)))
rocard_ratio = quad_err[0] / (0.001 / 2)
product_ratio = prod_err[1] / prod_err[0]
assert abs(rocard_ratio - 1) < 0.01
assert 3.5 < product_ratio < 4.5

# Integrated absorption and high-frequency tail
nodes, wts = np.polynomial.legendre.leggauss(400)
phi = np.pi / 4 * (nodes + 1)
w_map = np.tan(phi)
loss = -fraction(w_map, gam, 40)[0].imag
area = np.sum(np.pi / 4 * wts * w_map * loss / np.cos(phi)**2)
sum_ratio = area / (np.pi * gam / 2)
assert abs(sum_ratio - 1) < 1e-7
tail_ratio = -fraction(200.0, gam, 40)[0].imag * 200.0**3 / gam
assert abs(tail_ratio - 1) < 1e-3


def peak(model):
    """Maximum of w X'' and its position."""
    r = minimize_scalar(lambda w: w * model(w).imag, bounds=(0.02, 3),
                        method='bounded', options={'xatol': 1e-9})
    return r.x, -r.fun


w_pk, h_pk = peak(lambda w: fraction(w, gam, 40)[0])
w_rc, h_rc = peak(lambda w: rocard(w, gam))
assert abs(w_rc / np.sqrt(gam) - 1) < 1e-4 and abs(h_rc / gam - 1) < 1e-8

# Friction memory: check the exponent, then size the effect
mem = beta * memory_time
drift = np.array([[0, -1], [1 / mem, -1 / mem]])
direct = quad(lambda y: (3 - y) * gam * expm(drift * y)[0, 0], 0, 3)[0]
assert abs(direct - exponent(3.0, gam, mem)) < 1e-9
short = transformed(w_grid, gam, 1e-3) - transformed(w_grid, gam)
assert np.max(np.abs(short)) < 2e-4
nu_scan = np.linspace(0.1, 4.0, 196)
w_scan = 2 * np.pi * nu_scan * 1e12 / beta
mem_abs = -w_scan * transformed(w_scan, gam, mem).imag
i_mem = int(np.argmax(mem_abs))

# Free rotation in three dimensions: short-time loss of correlation
tau = 0.01
loss3 = quad(lambda o: o*np.exp(-o*o/2)*2*np.sin(o*tau/2)**2, 0, 12)[0]
loss2 = quad(lambda o: np.sqrt(2/np.pi)*np.exp(-o*o/2)
             * 2*np.sin(o*tau/2)**2, 0, 12)[0]
ratio_3d = loss3 / loss2
assert abs(ratio_3d - 2) < 1e-3

mp.mp.dps = 40
xi = mp.mpf(dipole * field / kT)
saturation = float(1 - 2 * mp.besseli(1, xi) / (xi * mp.besseli(0, xi)))
to_THz = beta / (2 * np.pi) * 1e-12
to_cm = beta * chi0 / (index * const.c) / 100

print(f"moment of inertia I = {inertia_uA2:.0f} u A^2")
print(f"temperature = {temperature:.0f} K")
print(f"Debye time tau_D = {tau_D*1e12:.1f} ps")
print(f"dipole = {dipole_D} D; concentration = {molar} mol/L")
print(f"refractive index = {index}")
print(f"thermal angular speed v = {v*1e-12:.4f} rad/ps")
print(f"friction rate beta = {beta*1e-12:.4f} 1/ps")
print(f"friction time 1/beta = {1e12/beta:.4f} ps")
print(f"inertia parameter gamma = {gam:.5f}")
print(f"static susceptibility chi(0) = {chi0:.5f}")
print(f"simulated C at beta t=2, gamma=1: {sim_C:.4f}")
print(f"formula C at beta t=2, gamma=1: {exact_C:.4f}")
print(f"max |velocity grid - fraction| = {grid_diff:.1e}")
print(f"max |transform - fraction|, 120 levels = {worst:.1e}")
for N, e in enumerate(example_errors, 1):
    print(f"example: max error of X, N={N}: {e:.2e}")
for g, a, b in table:
    print(f"gamma={g:.4f}: N for 1e-10 = {a}; by bound = {b}")
print(f"Rocard max error/(gamma/2), gamma=0.001: {rocard_ratio:.4f}")
print(f"product-form error ratio, gamma doubled: {product_ratio:.3f}")
print("X', X'' at each frequency; absorption a in cm^-1")
for nu in (0.03, 0.08, 0.3, 1.0, 3.0):
    w = 2 * np.pi * nu * 1e12 / beta
    X, R, D = fraction(w, gam, 40)[0], rocard(w, gam), debye(w, gam)
    print(f"{nu} THz fraction: {X.real:.5f}, {-X.imag:.5f}")
    print(f"  Rocard: {R.real:.5f}, {-R.imag:.5f}")
    print(f"  Debye: {D.real:.5f}, {-D.imag:.5f}")
    print("  a fraction/Rocard/Debye: "
          + " / ".join(f"{-w*q.imag*to_cm:.4f}" for q in (X, R, D)))
w = 2 * np.pi * 0.3e12 / beta
Q, X = transformed(w, gam)[0], fraction(w, gam, 40)[0]
print(f"0.3 THz transform: {Q.real:.10f}, {-Q.imag:.10f}")
print(f"0.3 THz fraction: {X.real:.10f}, {-X.imag:.10f}")
print(f"absorption peak: {w_pk*to_THz:.4f} THz, {h_pk*to_cm:.4f} cm^-1")
print(f"Rocard peak: {w_rc*to_THz:.4f} THz, {h_rc*to_cm:.4f} cm^-1")
print(f"integrated absorption/(pi v^2/2) = {sum_ratio:.8f}")
print(f"high-frequency tail ratio at omega=200 beta: {tail_ratio:.6f}")
print(f"neglected: torque memory {memory_time*1e12:.1f} ps gives peak near")
print(f"  {nu_scan[i_mem]:.2f} THz, {mem_abs[i_mem]*to_cm:.4f} cm^-1")
print(f"neglected: 3D/planar integral of omega X'' = {ratio_3d:.4f}")
print(f"neglected: hbar omega/kT at 3 THz = {const.h*3e12/kT:.3f}")
print(f"neglected: hbar^2/(2 I kT) = {const.hbar**2/(2*inertia*kT):.5f}")
print(f"neglected: solutes' local field, vacuum value chi(0)/3 = {chi0/3:.4f}")
print(f"neglected: saturation at {field*1e-5:.0f} kV/cm = {saturation:.1e}")
print("OK")
```

Running it gives:

```
moment of inertia I = 60 u A^2
temperature = 300 K
Debye time tau_D = 2.0 ps
dipole = 1.5 D; concentration = 0.1 mol/L
refractive index = 1.5
thermal angular speed v = 2.0389 rad/ps
friction rate beta = 8.3145 1/ps
friction time 1/beta = 0.1203 ps
inertia parameter gamma = 0.06014
static susceptibility chi(0) = 0.02055
simulated C at beta t=2, gamma=1: 0.3184
formula C at beta t=2, gamma=1: 0.3213
max |velocity grid - fraction| = 4.6e-06
max |transform - fraction|, 120 levels = 4.3e-15
example: max error of X, N=1: 2.98e-02
example: max error of X, N=2: 8.53e-04
example: max error of X, N=3: 1.64e-05
example: max error of X, N=4: 2.38e-07
example: max error of X, N=5: 2.80e-09
gamma=0.0601: N for 1e-10 = 6; by bound = 11
gamma=1.0000: N for 1e-10 = 12; by bound = 22
gamma=10.0000: N for 1e-10 = 24; by bound = 60
Rocard max error/(gamma/2), gamma=0.001: 1.0000
product-form error ratio, gamma doubled: 3.991
X', X'' at each frequency; absorption a in cm^-1
0.03 THz fraction: 0.86788, 0.34919
  Rocard: 0.88121, 0.33507
  Debye: 0.87556, 0.33008
  a fraction/Rocard/Debye: 0.0301 / 0.0289 / 0.0284
0.08 THz fraction: 0.46640, 0.52741
  Rocard: 0.49621, 0.53113
  Debye: 0.49735, 0.49999
  a fraction/Rocard/Debye: 0.1212 / 0.1220 / 0.1149
0.3 THz fraction: 0.01060, 0.25033
  Rocard: 0.01021, 0.26486
  Debye: 0.06574, 0.24782
  a fraction/Rocard/Debye: 0.2157 / 0.2282 / 0.2135
1.0 THz fraction: -0.03401, 0.05440
  Rocard: -0.03692, 0.05461
  Debye: 0.00629, 0.07908
  a fraction/Rocard/Debye: 0.1562 / 0.1568 / 0.2271
3.0 THz fraction: -0.00987, 0.00458
  Rocard: -0.00987, 0.00441
  Debye: 0.00070, 0.02651
  a fraction/Rocard/Debye: 0.0395 / 0.0380 / 0.2284
0.3 THz transform: 0.0105999088, 0.2503274446
0.3 THz fraction: 0.0105999088, 0.2503274446
absorption peak: 0.3302 THz, 0.2161 cm^-1
Rocard peak: 0.3245 THz, 0.2285 cm^-1
integrated absorption/(pi v^2/2) = 1.00000000
high-frequency tail ratio at omega=200 beta: 0.999990
neglected: torque memory 0.1 ps gives peak near
  0.94 THz, 0.2686 cm^-1
neglected: 3D/planar integral of omega X'' = 2.0000
neglected: hbar omega/kT at 3 THz = 0.480
neglected: hbar^2/(2 I kT) = 0.00135
neglected: solutes' local field, vacuum value chi(0)/3 = 0.0069
neglected: saturation at 10 kV/cm = 1.8e-07
OK
```
